# Magnetic field at which cyclotron frequency times quantum lifetime reaches one: a program that tests the result

```python
"""Field at which (cyclotron angular frequency) x (quantum lifetime) = 1.

Result under test: B_star = mass / (e * tau_q), about 11 T for
mass = 0.2 electron masses and tau_q = 0.1 ps.
tau_q  : quantum lifetime, inverse of the total scattering-out rate
tau_tr : transport lifetime, the one contained in the mobility
gap    : Landau-level spacing hbar*e*B/mass
wt     : cyclotron angular frequency times tau_q
The example is a two-dimensional electron gas at a GaN heterojunction.
Density, mobility, band gap, permittivity and g are rough typical values.
"""
import numpy as np
from scipy.constants import hbar, e, m_e, k as k_B, epsilon_0
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ive, ai_zeros

meV = 1e-3 * e
mass_ratio = 0.2
mass = mass_ratio * m_e
tau_q = 0.1e-12
density = 1e17          # m^-2
mobility = 1.0          # m^2/(V s)
temperature = 2.0       # K
g_factor = 2.0
band_gap = 3.4 * e
permittivity = 10.0
density_spread = 0.01   # relative standard deviation

B_star = mass / (e * tau_q)


def level_gap(B):
    return hbar * e * B / mass


gap = level_gap(B_star)

# Classical motion: angle turned by the velocity during one lifetime.
turn_rate = e * B_star / mass * 1e-12     # per ps
path = solve_ivp(lambda t, v: [-turn_rate * v[1], turn_rate * v[0]],
                 (0, tau_q * 1e12), [1.0, 0.0], rtol=1e-10, atol=1e-12)
angle = np.arctan2(path.y[1, -1], path.y[0, -1])
assert abs(angle - 1) < 1e-6


# Quantum motion: Landau-gauge Hamiltonian on a grid.
def grid_levels(B, wave_number):
    x = np.linspace(-70e-9, 70e-9, 4001)
    dx = x[1] - x[0]
    hop = hbar**2 / (2 * mass * dx**2) / meV
    potential = (hbar * wave_number + e * B * x)**2 / (2 * mass) / meV
    return eigh_tridiagonal(2 * hop + potential, -hop * np.ones(x.size - 1),
                            select='i', select_range=(0, 3))[0]


levels_a = grid_levels(B_star, 0.0)
levels_b = grid_levels(B_star, 2e8)
grid_gap = levels_a[1] - levels_a[0]
assert np.allclose(np.diff(levels_a), gap / meV, rtol=1e-4)
assert np.allclose(levels_a, levels_b, rtol=1e-4)
assert abs(levels_a[0] / (0.5 * gap / meV) - 1) < 1e-4


# Linewidth from the transform of an amplitude decaying as exp(-t/(2 tau_q)).
def spectrum(energy_meV):
    x = energy_meV * meV * tau_q / hbar
    return quad(lambda s: np.exp(-s / 2) * np.cos(x * s), 0, 60, limit=300)[0]


half_width = brentq(lambda E: spectrum(E) - spectrum(0) / 2, 0.5, 15)
full_width = 2 * half_width
assert abs(full_width / grid_gap - 1) < 1e-4

# Density of states from an explicit sum of broadened levels.
ladder = np.arange(-20000, 20000) + 0.5


def summed_dos(eps, wt):
    hw = 0.5 / wt
    return np.array([np.sum(hw / np.pi / ((x - ladder)**2 + hw**2))
                     for x in np.atleast_1d(eps)])


def closed_dos(eps, wt):
    a = np.pi / wt
    return np.sinh(a) / (np.cosh(a) + np.cos(2 * np.pi * eps))


def first_harmonic(dos, eps):
    return -2 * np.mean(dos * np.cos(2 * np.pi * eps))


period = np.arange(64) / 64
for wt in (0.5, 1.0, 2.0):
    total = summed_dos(period, wt)
    assert np.allclose(total, closed_dos(period, wt), atol=1e-4)
    assert abs(first_harmonic(total, period) - 2 * np.exp(-np.pi / wt)) < 1e-5
harmonic = first_harmonic(summed_dos(period, 1.0), period)
valley, peak = summed_dos([0.0, 0.5], 1.0)
assert abs(peak - 1 / np.tanh(np.pi / 2)) < 1e-4
assert abs(valley - np.tanh(np.pi / 2)) < 1e-4

# Hall angle from the angular Boltzmann equation with small-angle scattering.
tau_tr = mobility * mass / e


def hall_tangent(lifetime):
    kappa = brentq(lambda q: 1 - ive(1, q) / ive(0, q) - lifetime / tau_tr,
                   1e-3, 200)
    n = 65
    phi = 2 * np.pi * np.arange(n) / n
    diff = phi[:, None] - phi[None, :]
    kernel = np.exp(kappa * (np.cos(diff) - 1))
    kernel /= kernel.sum(axis=1, keepdims=True)
    collision = np.eye(n) - kernel
    index = np.arange(n)
    sign = (-1.0)**(index[:, None] - index[None, :])
    safe_sine = np.sin(diff / 2) + np.eye(n)
    derivative = 0.5 * sign / safe_sine * (1 - np.eye(n))
    operator = e * B_star / mass * lifetime * derivative + collision
    response = np.linalg.lstsq(operator, np.cos(phi), rcond=None)[0]
    return (response @ np.sin(phi)) / (response @ np.cos(phi))


hall_short = hall_tangent(tau_q)
hall_long = hall_tangent(3 * tau_q)
assert abs(hall_short / (mobility * B_star) - 1) < 1e-6
assert abs(hall_long / (mobility * B_star) - 1) < 1e-6


# Thermal damping, checked by averaging over the Fermi edge.
def thermal_factor(T, B):
    X = 2 * np.pi**2 * k_B * T / level_gap(B)
    return X / np.sinh(X)


for T in (2.0, 10.0, 20.0):
    c = 2 * np.pi * k_B * T / gap
    average = 2 * quad(lambda u: np.cos(c * u) / (4 * np.cosh(u / 2)**2),
                       0, 60, limit=400)[0]
    assert abs(average - thermal_factor(T, B_star)) < 1e-7

# Spin damping, checked by adding two displaced ladders.
mu_B = physical_constants['Bohr magneton'][0]
zeeman = g_factor * mu_B * B_star
shift = zeeman / gap / 2
spin_dos = 0.5 * (summed_dos(period + shift, 1.0)
                  + summed_dos(period - shift, 1.0))
spin_factor = np.cos(np.pi * g_factor * mass_ratio / 2)
assert abs(first_harmonic(spin_dos, period) / harmonic - spin_factor) < 1e-4

# Damping by a Gaussian spread of the sheet density.
fermi = np.pi * hbar**2 * density / mass


def spread_factor(B):
    return np.exp(-2 * np.pi**2 * (density_spread * fermi / level_gap(B))**2)


def density_phase(s):
    local_fermi = np.pi * hbar**2 * density * (1 + density_spread * s) / mass
    return 2 * np.pi * (local_fermi - fermi) / gap


spread_average = quad(lambda s: np.exp(-s * s / 2) / np.sqrt(2 * np.pi)
                      * np.cos(density_phase(s)), -10, 10, limit=200)[0]
assert abs(spread_average - spread_factor(B_star)) < 1e-7


# Field at which the first harmonic reaches one percent.
def modulation(B, with_spread):
    value = 2 * np.exp(-np.pi * mass / (e * B * tau_q)) * spin_factor
    value *= thermal_factor(temperature, B)
    return value * (spread_factor(B) if with_spread else 1.0)


onset_uniform = brentq(lambda B: modulation(B, False) - 0.01, 2, B_star)
onset_spread = brentq(lambda B: modulation(B, True) - 0.01, 2, B_star)

# Joint average over temperature, spin and density at that field.
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
u = np.linspace(-40, 40, 401)
edge = (u[1] - u[0]) / (4 * np.cosh(u / 2)**2)
local_gap = level_gap(onset_spread)
offset = (nodes[:, None] * density_spread * fermi
          + u[None, :] * k_B * temperature) / local_gap
joint_weight = weights[:, None] * edge[None, :]
spin_shift = g_factor * mu_B * onset_spread / local_gap / 2
eps16 = np.arange(16) / 16
wt_onset = e * onset_spread * tau_q / mass
joint = np.array([sum(0.5 * np.sum(joint_weight
                                  * closed_dos(x + s + offset, wt_onset))
                      for s in (-spin_shift, spin_shift)) for x in eps16])
assert abs(first_harmonic(joint, eps16) - 0.01) < 1e-6

# Nonparabolic band: cyclotron mass from the slope of the in-plane dispersion.
# The confinement energy is left out; it raises the mass further.
k_fermi = np.sqrt(2 * np.pi * density)


def band_energy(q):
    kinetic = hbar**2 * q**2 / (2 * mass)
    return band_gap / 2 * (np.sqrt(1 + 4 * kinetic / band_gap) - 1)


dk = 1e-4 * k_fermi
slope = (band_energy(k_fermi + dk) - band_energy(k_fermi - dk)) / (2 * dk)
mass_growth = hbar**2 * k_fermi / slope / mass
assert abs(mass_growth - np.sqrt(1 + 4 * fermi / band_gap)) < 1e-6


# Field-dependent broadening: self-consistent Born equation, short range.
def born_dos(eps, wt):
    z = eps + 0.5j / wt
    for _ in range(300):
        z = 0.5 * z + 0.5 * (eps + np.tan(np.pi * z) / (2 * wt))
    green_sum = np.array([np.sum(1 / (x - ladder)) for x in z])
    residual = z - eps + green_sum / (2 * np.pi * wt)
    assert np.max(np.abs(residual)) < 1e-4
    return np.tan(np.pi * z).imag


born = born_dos(period, 1.0)
born_harmonic = first_harmonic(born, period)
weak = first_harmonic(born_dos(period, 0.5), period)
assert abs(weak / (2 * np.exp(-2 * np.pi)) - 1) < 0.01

# Second subband: triangular well with the mean field of the electron gas.
# The electrons' own field weakens away from the interface. With no other
# confining field the spacing is only about half of this estimate, and the
# second subband is partly filled.
well_field = e * density / (2 * epsilon_0 * permittivity)
z_grid = np.linspace(0, 20e-9, 2002)[1:-1]
dz = z_grid[1] - z_grid[0]
hop_z = hbar**2 / (2 * mass * dz**2) / meV
well = eigh_tridiagonal(2 * hop_z + e * well_field * z_grid / meV,
                        -hop_z * np.ones(z_grid.size - 1),
                        select='i', select_range=(0, 1))[0]
subband_gap = well[1] - well[0]
airy_scale = (hbar**2 / (2 * mass) * (e * well_field)**2)**(1 / 3) / meV
zeros = ai_zeros(2)[0]
assert abs(subband_gap / (airy_scale * (zeros[0] - zeros[1])) - 1) < 1e-3
assert subband_gap > fermi / meV


def show(label, value, unit='', form='.3f'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("mass / electron mass", mass_ratio, form='.2f')
show("quantum lifetime", tau_q * 1e12, "ps", '.2f')
show("sheet density", density * 1e-4, "cm^-2", '.1e')
show("mobility", mobility * 1e4, "cm^2/Vs", '.0f')
show("temperature", temperature, "K", '.1f')
show("g factor", g_factor, form='.1f')
show("band gap", band_gap / e, "eV", '.1f')
show("relative permittivity", permittivity, form='.1f')
show("relative density spread", density_spread * 100, "%", '.1f')
show("B_star", B_star, "T", '.2f')
show("B_star if lifetime is 0.08 ps", mass / (e * 0.08e-12), "T", '.2f')
show("B_star if lifetime is 0.12 ps", mass / (e * 0.12e-12), "T", '.2f')
show("angular frequency at B_star", e * B_star / mass, "rad/s", '.3e')
show("orbits per second", e * B_star / mass / (2 * np.pi) / 1e12, "THz")
show("angle turned in one lifetime", angle, "rad", '.5f')
show("field for one orbit per lifetime", 2 * np.pi * B_star, "T", '.1f')
show("level spacing, grid", grid_gap, "meV", '.4f')
show("level full width, transform", full_width, "meV", '.4f')
show("magnetic length", np.sqrt(hbar / (e * B_star)) * 1e9, "nm", '.2f')
show("first harmonic of DOS at B_star", harmonic, form='.4f')
show("DOS peak / zero-field DOS", peak, form='.4f')
show("DOS valley / zero-field DOS", valley, form='.4f')
show("transport lifetime", tau_tr * 1e12, "ps")
show("transport / quantum lifetime", tau_tr / tau_q, form='.2f')
show("field where mobility*B = 1", 1 / mobility, "T", '.2f')
show("Hall tangent, tau_q 0.1 ps", hall_short, form='.3f')
show("Hall tangent, tau_q 0.3 ps", hall_long, form='.3f')
show("Fermi energy", fermi / meV, "meV", '.1f')
show("Fermi energy / level spacing", fermi / gap, form='.2f')
show("thermal energy at 2 K", k_B * temperature / meV, "meV", '.4f')
show("thermal factor at 2 K", thermal_factor(2.0, B_star), form='.4f')
show("thermal energy at 300 K", k_B * 300 / meV, "meV", '.2f')
show("thermal factor at 300 K", thermal_factor(300.0, B_star), form='.1e')
show("Zeeman splitting", zeeman / meV, "meV")
show("spin factor", spin_factor, form='.4f')
show("density-spread factor", spread_factor(B_star), form='.4f')
show("DOS modulation, all factors", modulation(B_star, True), form='.4f')
show("1% modulation, uniform density", onset_uniform, "T", '.2f')
show("1% modulation, spread density", onset_spread, "T", '.2f')
show("wt at 1% modulation, spread", wt_onset, form='.3f')
show("mass growth, in-plane energy only", mass_growth, form='.4f')
show("B_star with that growth", B_star * mass_growth, "T", '.2f')
show("Born first harmonic", born_harmonic, form='.4f')
show("Born DOS peak", born.max(), form='.4f')
show("Born DOS valley", born.min(), form='.4f')
show("mean well field", well_field * 1e-8, "MV/cm", '.3f')
show("subband spacing, triangular well", subband_gap, "meV", '.1f')
print("every check passed")
```

It prints:

```
mass / electron mass: 0.20
quantum lifetime: 0.10 ps
sheet density: 1.0e+13 cm^-2
mobility: 10000 cm^2/Vs
temperature: 2.0 K
g factor: 2.0
band gap: 3.4 eV
relative permittivity: 10.0
relative density spread: 1.0 %
B_star: 11.37 T
B_star if lifetime is 0.08 ps: 14.21 T
B_star if lifetime is 0.12 ps: 9.48 T
angular frequency at B_star: 1.000e+13 rad/s
orbits per second: 1.592 THz
angle turned in one lifetime: 1.00000 rad
field for one orbit per lifetime: 71.4 T
level spacing, grid: 6.5821 meV
level full width, transform: 6.5821 meV
magnetic length: 7.61 nm
first harmonic of DOS at B_star: 0.0864
DOS peak / zero-field DOS: 1.0903
DOS valley / zero-field DOS: 0.9171
transport lifetime: 1.137 ps
transport / quantum lifetime: 11.37
field where mobility*B = 1: 1.00 T
Hall tangent, tau_q 0.1 ps: 11.371
Hall tangent, tau_q 0.3 ps: 11.371
Fermi energy: 119.7 meV
Fermi energy / level spacing: 18.18
thermal energy at 2 K: 0.1723 meV
thermal factor at 2 K: 0.9568
thermal energy at 300 K: 25.85 meV
thermal factor at 300 K: 3.3e-32
Zeeman splitting: 1.316 meV
spin factor: 0.8090
density-spread factor: 0.5206
DOS modulation, all factors: 0.0348
1% modulation, uniform density: 7.18 T
1% modulation, spread density: 8.99 T
wt at 1% modulation, spread: 0.791
mass growth, in-plane energy only: 1.0681
B_star with that growth: 12.15 T
Born first harmonic: 0.0864
Born DOS peak: 1.0715
Born DOS valley: 0.8823
mean well field: 0.905 MV/cm
subband spacing, triangular well: 202.9 meV
every check passed
```
